# Stressed-surface ripples with bulk diffusion: the three-halves wavelength law: a numerical check

```python
"""
Stressed-surface ripple fed by quasi-static diffusion through a deep bulk phase.
Result under test: h = a cos(kx) grows at s = Gamma k^2 (kc-k), with
  kc = 2 S^2/(Eps gamma), Eps = E/(1-nu^2), Gamma = D c0 Omega^2 gamma/(kB T),
so the fastest wavelength is 3/2 of the neutral wavelength 2 pi/kc.
S: in-plane stress; E, nu: Young modulus and Poisson ratio; gamma: surface energy;
D, c0: diffusivity and equilibrium number density of solute; Omega: atomic volume.
Dimensionless diffusion tests use 1/kc as length and 1/(D kc^2) as time.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar, brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def fem_energy_change(nu, amplitude, film, stressed_everywhere):
    """Elastic energy change per area of a rippled body; S = E = wavelength = 1."""
    nx, n_sub, n_film = 64, 60, 12
    x = np.linspace(0, 0.5, nx + 1)
    sub = -film - (1.3 - film) * np.linspace(1, 0, n_sub + 1)**1.5
    eta = np.concatenate((sub, np.linspace(-film, 0, n_film + 1)[1:]))
    height = amplitude * np.cos(2 * np.pi * x)
    shift = np.clip(1 + eta / film, 0, 1)
    Y = eta[None, :] + height[:, None] * shift[None, :]
    X = np.repeat(x[:, None], len(eta), axis=1)
    node = np.arange(X.size).reshape(X.shape)
    conn = np.stack([node[:-1, :-1], node[1:, :-1],
                     node[1:, 1:], node[:-1, 1:]], axis=-1).reshape(-1, 4)
    in_film = np.tile(np.arange(len(eta) - 1) >= n_sub, nx)
    load = np.ones(len(conn)) if stressed_everywhere else in_film.astype(float)
    points = np.stack([X.ravel(), Y.ravel()], axis=1)[conn]
    pref = 1 / ((1 + nu) * (1 - 2 * nu))
    C = pref * np.array([[1 - nu, nu, 0], [nu, 1 - nu, 0],
                         [0, 0, (1 - 2 * nu) / 2]])
    ne = len(conn)
    Ke, fe = np.zeros((ne, 8, 8)), np.zeros((ne, 8))
    g = 1 / np.sqrt(3)
    for s in (-g, g):
        for t in (-g, g):
            dN = 0.25 * np.array([[-(1 - t), 1 - t, 1 + t, -(1 + t)],
                                  [-(1 - s), -(1 + s), 1 + s, 1 - s]])
            J = np.matmul(dN, points)
            det = np.linalg.det(J)
            grad = np.matmul(np.linalg.inv(J), dN)
            B = np.zeros((ne, 3, 8))
            B[:, 0, 0::2] = grad[:, 0]
            B[:, 1, 1::2] = grad[:, 1]
            B[:, 2, 0::2] = grad[:, 1]
            B[:, 2, 1::2] = grad[:, 0]
            Ke += np.matmul(B.transpose(0, 2, 1), np.matmul(C, B)) * det[:, None, None]
            fe += B[:, 0, :] * (det * load)[:, None]
    dof = np.stack([2 * conn, 2 * conn + 1], axis=-1).reshape(ne, 8)
    size = 2 * X.size
    rows = np.repeat(dof, 8, axis=1).ravel()
    cols = np.tile(dof, (1, 8)).ravel()
    K = coo_matrix((Ke.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    f = np.bincount(dof.ravel(), weights=fe.ravel(), minlength=size)
    fixed = np.concatenate((2 * node[0], 2 * node[-1],
                            2 * node[:, 0], 2 * node[:, 0] + 1))
    free = np.setdiff1d(np.arange(size), fixed)
    u = spsolve(K[free][:, free].tocsc(), f[free])
    return -0.5 * np.dot(f[free], u) / 0.5


def surface_strain_response(Cxx, Cyy, Cxy, G):
    """-strain_xx/(k h S) at a rippled orthotropic surface, from displacements."""
    q_roots = np.roots([Cyy * G, (Cxy + G)**2 - G**2 - Cxx * Cyy, Cxx * G])
    p = np.sqrt(q_roots.astype(complex))
    U = -1j * p * (Cxy + G)
    V = G * p**2 - Cxx
    traction = np.array([1j * Cxy * U + p * Cyy * V, G * (p * U + 1j * V)])
    weight = np.linalg.solve(traction, np.array([0, 1j]))
    return -(1j * np.dot(weight, U)).real


def diffusion_growth(k, eps, lid=None, rho=0.0, lam=0.0, n=40):
    """Leading eigenvalue of surface plus time-dependent diffusion (kc = D = 1).
    eps = Gamma kc/D, rho = D kc/K for attachment speed K, lam = interface
    transport over bulk transport, lid = depth below an impermeable lid."""
    length = 16 / k if lid is None else lid
    j = np.arange(n + 1)
    z = np.cos(np.pi * j / n)
    w = np.where((j == 0) | (j == n), 2.0, 1.0) * (-1.0)**j
    diff = z[:, None] - z[None, :] + np.eye(n + 1)
    D1 = np.outer(w, 1 / w) / diff
    D1 -= np.diag(D1.sum(axis=1))
    D1 *= -2 / length
    D2 = D1 @ D1
    unit = np.eye(n + 1)
    source = eps * k * (k - 1)
    conditions = np.array([unit[0] - rho * D1[0],
                           unit[n] if lid is None else D1[n]])
    edge, inner = [0, n], np.arange(1, n)
    inv = np.linalg.inv(conditions[:, edge])
    T = np.zeros((n + 1, n))
    T[inner, 1:] = np.eye(n - 1)
    T[edge, 0] = inv @ np.array([source, 0.0])
    T[edge, 1:] = -inv @ conditions[:, inner]
    A = np.zeros((n, n))
    A[0] = D1[0] @ T
    A[0, 0] -= lam * k**2 * source
    A[1:] = ((D2 - k**2 * unit) @ T)[inner]
    return np.linalg.eigvals(A).real.max()


def peak(rate):
    found = minimize_scalar(lambda k: -rate(k), bounds=(0.2, 0.98),
                            method="bounded", options={"xatol": 1e-7})
    return found.x


def reduced_law(k, rho=0.0, lam=0.0):
    return k**2 * (1 - k) * (1 / (1 + rho * k) + lam * k)


# --- elastic energy of a real rippled shape against the linear formula ---
nu_test, amp = 0.28, 0.005
energy_formula = -2 * np.pi * amp**2 * (1 - nu_test**2) / 2
ratio_bulk = fem_energy_change(nu_test, amp, 0.03, True) / energy_formula
ratio_film = fem_energy_change(nu_test, amp, 0.03, False) / energy_formula
# tolerance covers mesh error and the finite slope of the ripple
assert abs(ratio_bulk - 1) < 0.01
assert abs(ratio_film - 1) < 0.01

# --- example inputs: rough typical values ---
ge_fraction, full_misfit = 0.05, 0.042
E, nu, gamma = 130e9, 0.28, 0.5
T, D, omega, dissolved = 1000.0, 5e-9, 2.0e-29, 1e-3
film_thickness, liquid_depth = 40e-9, 1e-3
C11, C12, C44 = 166e9, 64e9, 80e9
lattice = 0.543e-9

# --- surface strain by displacements, almost isotropic to split equal roots ---
lame = E * nu / ((1 + nu) * (1 - 2 * nu))
shear = E / (2 * (1 + nu))
E_plane = E / (1 - nu**2)
response = surface_strain_response(lame + 2 * shear, lame + 2 * shear,
                                   lame, shear * (1 + 1e-5))
assert abs(response * E_plane / 2 - 1) < 1e-4

# --- growth law against the time-dependent diffusion problem ---
for k in (0.2, 0.5, 0.8, 1.3):
    exact = diffusion_growth(k, 1e-3)
    assert abs(exact / (1e-3 * reduced_law(k)) - 1) < 1e-3
k_peak = peak(lambda k: diffusion_growth(k, 1e-3))
assert abs(k_peak - 2 / 3) < 2e-3
peak_rate = diffusion_growth(k_peak, 1e-3) / 1e-3
assert abs(peak_rate / (4 / 27) - 1) < 1e-3
transient = diffusion_growth(0.5, 0.01) / (0.01 * reduced_law(0.5)) - 1
assert abs(transient / (0.01 * 0.5 / 2) - 1) < 0.02
lidded = diffusion_growth(0.6, 1e-4, lid=1.0)
assert abs(lidded / (1e-4 * 0.6**2 * 0.4 * np.tanh(0.6)) - 1) < 1e-3
for rho, lam in ((1.5, 0.0), (0.0, 1.1), (2.0, 0.7)):
    exact = diffusion_growth(0.6, 1e-4, rho=rho, lam=lam)
    assert abs(exact / (1e-4 * reduced_law(0.6, rho, lam)) - 1) < 1e-3
k_thin = peak(lambda k: diffusion_growth(k, 0.01, lid=0.05, n=16))
k_slow = peak(lambda k: diffusion_growth(k, 0.01, rho=200.0))
k_interface = peak(lambda k: diffusion_growth(k, 0.01, lam=200.0))
assert abs(k_thin - 3 / 4) < 0.01
assert abs(k_slow - 1 / 2) < 0.01
assert abs(k_interface - 3 / 4) < 0.01

# --- worked example ---
strain = ge_fraction * full_misfit
S = E / (1 - nu) * strain
kT = constants.k * T
kc = 2 * S**2 / (E_plane * gamma)
Gamma = D * dissolved * omega * gamma / kT


def growth(k):
    return Gamma * k**2 * (kc - k)


km = kc * peak(lambda q: growth(q * kc) / (Gamma * kc**3))
lam_c, lam_m = 2 * np.pi / kc, 2 * np.pi / km
assert abs(lam_m / lam_c - 1.5) < 1e-4
rate_m = growth(km)
a_start, a_end = 0.3e-9, 10e-9
time_growth = np.log(a_end / a_start) / rate_m

# --- sizes of neglected effects ---
S_cubic = (C11 + C12 - 2 * C12**2 / C11) * strain
resp100 = surface_strain_response(C11, C11, C12, C44)
resp110 = surface_strain_response((C11 + C12 + 2 * C44) / 2, C11, C12, C44)
lam100 = 2 * np.pi * gamma / (S_cubic**2 * resp100)
lam110 = 2 * np.pi * gamma / (S_cubic**2 * resp110)
K_match = D * km
layer = omega**(1 / 3)
lam_full = layer * kc / dissolved
burgers = lattice / np.sqrt(2)
line = shear * burgers * (1 - nu / 4) / (4 * np.pi * (1 - nu))
h_disl = brentq(lambda h: 0.5 * S * h - line * (np.log(h / burgers) + 1),
                5 * burgers, 1e4 * burgers)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("TESTS")
show("FEM/formula energy, stressed body", ratio_bulk, fmt=".4f")
show("FEM/formula energy, thin stressed film", ratio_film, fmt=".4f")
show("Time-dependent diffusion: k_fastest/kc", k_peak, fmt=".4f")
show("Peak rate/(Gamma kc^3)", peak_rate, fmt=".4f")
show("lambda_fastest/lambda_c, thin lidded liquid", 1 / k_thin, fmt=".3f")
show("lambda_fastest/lambda_c, slow attachment", 1 / k_slow, fmt=".3f")
show("lambda_fastest/lambda_c, interface diffusion", 1 / k_interface, fmt=".3f")
print("INPUTS (rough typical values)")
show("Ge fraction", ge_fraction)
show("Misfit for pure Ge on Si", 100 * full_misfit, "%")
show("Young modulus", E / 1e9, "GPa")
show("Poisson ratio", nu)
show("Solid-liquid surface energy", gamma, "J/m2")
show("Temperature", T, "K")
show("Solute diffusivity in liquid", D * 1e4, "cm2/s")
show("Atomic volume", omega * 1e27, "nm3")
show("Dissolved volume fraction Omega c0", dissolved)
show("Film thickness", film_thickness * 1e9, "nm")
show("Liquid depth", liquid_depth * 1e3, "mm")
show("Cubic C11", C11 / 1e9, "GPa")
show("Cubic C12", C12 / 1e9, "GPa")
show("Cubic C44", C44 / 1e9, "GPa")
print("RESULTS")
show("Misfit strain magnitude", 100 * strain, "%")
show("Film stress magnitude S", S / 1e9, "GPa")
show("Plane-strain modulus", E_plane / 1e9, "GPa")
show("Thermal energy kB T", kT / constants.e, "eV")
show("Neutral wavenumber kc", kc * 1e-6, "1/um")
show("Fastest wavenumber", km * 1e-6, "1/um")
show("Neutral wavelength", lam_c * 1e9, "nm")
show("Fastest wavelength", lam_m * 1e9, "nm")
show("Gamma", Gamma * 1e18, "um3/s")
show("Largest growth rate", rate_m, "1/s")
show("Growth time 1/s", 1 / rate_m, "s")
show(f"Time from {a_start*1e9:.1f} to {a_end*1e9:.0f} nm amplitude", time_growth, "s")
show("Slope k a at the final amplitude", km * a_end)
for multiple in (0.8, 1.2, 2.0, 3.0):
    show(f"Rate at {multiple:.1f} lambda_c", growth(kc / multiple), "1/s")
print("NEGLECTED EFFECTS")
show("Neutral wavelength, cubic, ripple along [100]", lam100 * 1e9, "nm")
show("Neutral wavelength, cubic, ripple along [110]", lam110 * 1e9, "nm")
show("Relative transient correction", Gamma * (kc - km) / (2 * D))
show("k times liquid depth", km * liquid_depth)
show("Attachment speed K equal to D k", K_match * 1e3, "mm/s")
for factor in (10.0, 1.0, 0.1):
    rho = D * kc / (factor * K_match)
    show(f"lambda_fastest/lambda_c at K = {factor:g} D k",
         1 / peak(lambda q: reduced_law(q, rho=rho)), fmt=".3f")
for cover in (0.01, 1.0):
    show(f"Interface/bulk transport, mobile coverage {cover:g}",
         cover * lam_full * km / kc)
    show(f"lambda_fastest/lambda_c, mobile coverage {cover:g}",
         1 / peak(lambda q: reduced_law(q, lam=cover * lam_full)), fmt=".3f")
show("Rough film thickness for misfit dislocations", h_disl * 1e9, "nm", ".2g")
print("checks complete")
```

Printed output:

```
TESTS
FEM/formula energy, stressed body: 0.9982
FEM/formula energy, thin stressed film: 0.9982
Time-dependent diffusion: k_fastest/kc: 0.6666
Peak rate/(Gamma kc^3): 0.1482
lambda_fastest/lambda_c, thin lidded liquid: 1.333
lambda_fastest/lambda_c, slow attachment: 1.990
lambda_fastest/lambda_c, interface diffusion: 1.334
INPUTS (rough typical values)
Ge fraction: 0.05
Misfit for pure Ge on Si: 4.2 %
Young modulus: 130 GPa
Poisson ratio: 0.28
Solid-liquid surface energy: 0.5 J/m2
Temperature: 1000 K
Solute diffusivity in liquid: 5e-05 cm2/s
Atomic volume: 0.02 nm3
Dissolved volume fraction Omega c0: 0.001
Film thickness: 40 nm
Liquid depth: 1 mm
Cubic C11: 166 GPa
Cubic C12: 64 GPa
Cubic C44: 80 GPa
RESULTS
Misfit strain magnitude: 0.21 %
Film stress magnitude S: 0.3792 GPa
Plane-strain modulus: 141.1 GPa
Thermal energy kB T: 0.08617 eV
Neutral wavenumber kc: 4.077 1/um
Fastest wavenumber: 2.718 1/um
Neutral wavelength: 1541 nm
Fastest wavelength: 2312 nm
Gamma: 0.003621 um3/s
Largest growth rate: 0.03635 1/s
Growth time 1/s: 27.51 s
Time from 0.3 to 10 nm amplitude: 96.46 s
Slope k a at the final amplitude: 0.02718
Rate at 0.8 lambda_c: -0.09585 1/s
Rate at 1.2 lambda_c: 0.0284 1/s
Rate at 2.0 lambda_c: 0.03067 1/s
Rate at 3.0 lambda_c: 0.01818 1/s
NEGLECTED EFFECTS
Neutral wavelength, cubic, ripple along [100]: 1782 nm
Neutral wavelength, cubic, ripple along [110]: 1980 nm
Relative transient correction: 4.921e-07
k times liquid depth: 2718
Attachment speed K equal to D k: 13.59 mm/s
lambda_fastest/lambda_c at K = 10 D k: 1.523
lambda_fastest/lambda_c at K = 1 D k: 1.656
lambda_fastest/lambda_c at K = 0.1 D k: 1.899
Interface/bulk transport, mobile coverage 0.01: 0.007377
lambda_fastest/lambda_c, mobile coverage 0.01: 1.498
Interface/bulk transport, mobile coverage 1: 0.7377
lambda_fastest/lambda_c, mobile coverage 1: 1.410
Rough film thickness for misfit dislocations: 65 nm
checks complete
```
